# Conductance peak of a uniform continuum of interface traps, part 2

The task is to find the density of interface traps from a measured conductance peak. An n-type semiconductor under an insulator and a gate is biased into depletion, and the traps exchange electrons with the conduction band. Holes are left out. Signals vary as $e^{j\omega t}$, and capacitances and conductances are per unit gate area.

Here $q$ is the elementary charge, $k$ Boltzmann's constant, $T$ the temperature, $E_F$ the Fermi level and $D$ the trap density per area and energy (per joule in SI units). A positive change of the surface potential $\psi$ attracts electrons. With emission rate $e$ and surface electron density $n_s$ under the signal, the trap occupancy $f$ obeys

$$\frac{df}{dt}=c\,n_s(1-f)-e f .$$

The capture coefficient $c$ is cross-section times thermal speed, $n$ is the equilibrium surface electron density, and $\tau=1/(cn)$ is the capture time. A level of equilibrium occupancy $f_0=1/(1+e^{(E-E_F)/kT})$ relaxes in the time $\tau f_0$.

For uniform $D$, with $x=\omega\tau$ and $C_{it}=q^2D$, the trap branch has conductance $G_p$ and capacitance $C_p$:

$$\frac{G_p}{\omega}=C_{it}\,g(x),\quad g(x)=\frac{\ln(1+x^2)}{2x},\quad C_p=C_{it}\frac{\arctan x}{x}.$$

The maximum of $g$ is 0.4024, at $x_p=1.980$, where $v=1/(1+x_p^2)=0.2032$; $\omega_p$ is the peak angular frequency. The ratio of the two half-height frequencies is 28.7. A single level has height 0.5 and ratio 13.9. Levels within $3\,kT$ of $E_F$ supply 94.6 % of the peak.

The depletion capacitance $C_d$ is parallel to the trap branch, and the insulator capacitance $C_{ox}$ is in series with both. From the terminal admittance $G_m+j\omega C_m$, with $\Delta=C_{ox}-C_m$, the extraction formula is

$$\frac{G_p}{\omega}=\frac{\omega\,G_m\,C_{ox}^2}{G_m^2+\omega^2(C_{ox}-C_m)^2}.$$

For $G_m\ll\omega\Delta$, a small relative error in $C_{ox}$ enters multiplied by

$$2-\frac{2C_{ox}}{C_{ox}-C_m}=-\frac{2C_m}{C_{ox}-C_m}.$$

### Units of the trap density

Engineers give the density $D_{it}$ per $\mathrm{cm^2}$ and eV. One eV is $q$ joules, with $q$ here the number $1.602\times10^{-19}$, so a density per joule is the density per eV divided by $q$. Hence $q^2D$ becomes $qD_{it}$, and

$$D_{it}=\frac{2.485}{q}\left(\frac{G_p}{\omega}\right)_{\!\rm peak},$$

with $G_p/\omega$ in $\mathrm{F/cm^2}$ and $q$ in coulombs. One factor of $q$ has been absorbed by the unit of energy.

### A silicon capacitor with an HfO₂/SiO₂ stack

The inputs are a donor density of $10^{17}\ \mathrm{cm^{-3}}$, an upward band bending of 0.25 eV, $D_{it}=5\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$, a capture cross-section of $10^{-16}\ \mathrm{cm^2}$, an equivalent oxide thickness of 1.2 nm and 300 K, where $kT/q=25.85$ mV. The relative permittivities are 11.7 for silicon and 3.9 for SiO₂.

With all donors taken as ionized, the surface electron density is the doping reduced by the Boltzmann factor:

$$n=10^{17}\,e^{-0.25/0.02585}=6.31\times10^{12}\ \mathrm{cm^{-3}}.$$

With a conductivity mass of 0.258 free-electron masses, the root-mean-square thermal speed $\sqrt{3kT/m}$ is $2.30\times10^7$ cm/s. The mean speed is about 8 % lower, a difference that is small beside the uncertainty of the cross-section. Then

$$\tau=\frac{1}{10^{-16}\times2.30\times10^{7}\times6.31\times10^{12}}\ \mathrm{s}=68.9\ \mathrm{\mu s},$$

$$\omega_p=\frac{1.980}{68.9\ \mathrm{\mu s}}=2.87\times10^4\ \mathrm{s^{-1}},\qquad \frac{\omega_p}{2\pi}=4.57\ \mathrm{kHz}.$$

The depletion capacitance follows from Poisson's equation. Let $\phi$ be the local band bending in volts, $\phi_s$ its surface value, $N$ the doping, $\varepsilon$ the permittivity of silicon and $V_T=kT/q$. The net charge density is $qN(1-e^{-\phi/V_T})$, so with depth $z$

$$\frac{d^2\phi}{dz^2}=\frac{qN}{\varepsilon}\left(1-e^{-\phi/V_T}\right).$$

Multiply by $d\phi/dz$ and integrate from the neutral bulk to the surface. With the surface field $F$,

$$\tfrac12F^2=\frac{qN}{\varepsilon}\left[\phi_s-V_T(1-e^{-\phi_s/V_T})\right]\approx\frac{qN}{\varepsilon}(\phi_s-V_T).$$

The dropped exponential is below $10^{-4}$ here. The depletion charge is $Q=\varepsilon F=\sqrt{2q\varepsilon N(\phi_s-V_T)}$, and $C_d=dQ/d\phi_s=q\varepsilon N/Q=0.192\ \mathrm{\mu F/cm^2}$. The other capacitances are $C_{it}=0.0801$ and $C_{ox}=2.878\ \mathrm{\mu F/cm^2}$.

The series circuit then has $C_m=0.2193\ \mathrm{\mu F/cm^2}$ and $G_m=7.90\times10^{-4}\ \mathrm{S/cm^2}$ at the peak frequency. Treated as data, these give $G_m/\omega=0.0275$ and $\Delta=2.659\ \mathrm{\mu F/cm^2}$. Dividing numerator and denominator of the extraction formula by $\omega^2$,

$$\frac{G_p}{\omega}=\frac{0.0275\times2.878^2}{0.0275^2+2.659^2}\ \mathrm{\mu F/cm^2}=0.0322\ \mathrm{\mu F/cm^2},$$

$$D_{it}=\frac{2.485\times3.22\times10^{-8}}{1.602\times10^{-19}}=5.0\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}.$$

The input is recovered, as it must be when data and model agree. The uncorrected $G_m/\omega$ is 0.853 of $G_p/\omega$, so leaving out the removal would lower the density by 15 %. The error factor of $C_{ox}$ is $-2\times0.2193/2.659=-0.165$: a value of $C_{ox}$ that is 5 % too high lowers the density by about 0.8 %.

### Unequal surface potential

Fixed charges make the band bending vary over the gate. Where the surface potential $\psi$ is higher than its mean by $w$, the electron density is multiplied by $e^{w/V_T}$ and the capture time by $e^{-w/V_T}$. If each patch follows the uniform-continuum law and all patches feel the same small signal, the loss is an average over the distribution $P(w)$:

$$\frac{G_p}{\omega}=C_{it}\int P(w)\,g\!\left(xe^{-w/V_T}\right)dw .$$

Here $x$ refers to the mean potential. For a Gaussian with a standard deviation of 40 mV, the maximum falls to 0.273 and moves to $x=2.35$. The factor 2.485 then returns 0.68 of the true density.

The curve itself gives a warning, because its half-height frequency ratio rises from 28.7 to 194. If the spread of potential is the main cause of the broadening, the measured ratio fixes the standard deviation, and the height of the averaged curve replaces 0.402. A lognormal spread of capture cross-sections that does not depend on trap energy multiplies $\tau$ by the same kind of random factor and gives the same averaged curve. The height correction then still holds, but the fitted width no longer measures the potential alone. Other causes of broadening can require a different correction.

### Slopes in energy

Two cases show how much the assumption of uniformity matters. In the first, the trap density rises towards the conduction band by a factor $e$ per 0.15 eV. The maximum is 0.393 of $q^2D(E_F)$, which is 2 % below the uniform value, and lies at $x=2.41$. The height still gives the density at the Fermi level well, but a capture time taken from $x_p=1.98$ is 18 % too short.

In the second, the cross-section falls towards the conduction band by a factor $e$ per 0.30 eV. With $\tau$ defined at the Fermi level, the maximum is 0.423, at $x=2.11$. The height rises by 5 % because the relaxation times are less spread out. Between $2\,kT$ below and $2\,kT$ above the Fermi level they change by a factor $e^2=7.4$ for a constant cross-section. The slope reduces this by $e^{4\times0.02585/0.30}=1.41$, to 5.2. A narrower spread brings the curve closer to that of a single level, whose height is 0.5.

### Signal amplitude

The share of the gate signal that reaches the surface is close to $C_{ox}/(C_{ox}+C_d+C_p)$. Here it is 0.924, because the stack is electrically thin. A gate amplitude of 25 mV thus gives about 23 mV at the surface, close to $kT/q$, and the linear step of the derivation is strained.

Time integration of the full rate equation, with a sinusoidal surface potential and $x$ held at 1.98, gives a loss 6.7 % below the small-signal value. Reversing the sign of the amplitude only shifts the signal by half a period, so the leading correction is quadratic. At half the amplitude it should be about 1.7 %.

### Traps inside the insulators

A trap at depth $z$ exchanges electrons by tunnelling, and its capture time is longer by $e^{2\kappa z}$, where $\kappa$ is the decay constant of the wave function. For a uniform density $N_b$ per volume and energy, each thin layer acts as an interface density $N_b\,dz$, if the signal voltage across the insulator is neglected. With $y=xe^{2\kappa z}$ and $dz=dy/(2\kappa y)$, the added loss of a thick layer is

$$\frac{q^2N_b}{2\kappa}\int_X^\infty\frac{\ln(1+y^2)}{2y^2}dy=\frac{q^2N_b}{2\kappa}\left[g(X)+\arctan\frac1X\right].$$

The right side follows by partial integration: the boundary term is $g(X)$, and the remaining integrand is $1/(1+y^2)$. The lower limit $X$ is the value of $y$ at the near side of the layer.

For the SiO₂ interlayer, 0.8 nm thick with $\kappa=5.85\ \mathrm{nm^{-1}}$ and $10^{18}$ traps per $\mathrm{cm^3}$ and eV, the peak signal rises by 3.7 %. The HfO₂ behind it, with $\kappa=2.81\ \mathrm{nm^{-1}}$ and a density of $5\times10^{19}$ in the same unit, adds 0.2 %. The interlayer lengthens the capture times of the HfO₂ traps by $e^{2\times5.85\times0.8}\approx10^4$, so they hardly respond at this frequency. Both additions are proportional to $N_b$ and are evaluated at $x=1.98$, with decay constants for an electron at the conduction band edge of silicon. Traps near the Fermi level lie lower, inside the silicon gap, so capture must include a loss of energy. The factor $e^{2\kappa z}$ is a model assumption for this process, and the two percentages are estimates.

### Leakage, resistance and carriers

A gate leakage conductance of $2\times10^{-5}\ \mathrm{S/cm^2}$ across the terminals adds directly to $G_m$ and raises the result by 2.5 % at the peak frequency. The peak value of $G_m$ is proportional to $1/\tau$ when the capacitances are held fixed. If a bias closer to midgap makes the traps ten times slower, the same leakage therefore raises the result at $\omega\tau=1.98$ by about 25 %. Leakage adds a term nearly proportional to $1/\omega$ to the loss curve, and in that case the term is large enough to remove the maximum. The leakage must then be subtracted before a peak can be found. A series resistance of $5\times10^{-3}\ \mathrm{\Omega\,cm^2}$ changes the result by 0.025 % at the peak frequency, and by more at higher frequencies.

The surface hole density is $2.5\times10^{-6}$ of the electron density, with a rough intrinsic density of $10^{10}\ \mathrm{cm^{-3}}$, so leaving out holes is justified at this bias. The electron density is $2.3\times10^{-7}$ of the effective density of states $N_c$, so Boltzmann statistics hold. The same ratio places the Fermi level $kT\ln(N_c/n)=0.40$ eV below the conduction band at the surface. The extracted density belongs to a window around this energy.

The thermal speed enters the cross-section but not the density. With the density-of-states mass in place of the conductivity mass, the predicted peak moves from 4.57 to 4.10 kHz. At 400 K, with band bending, doping and cross-section held fixed, it moves to 59 kHz, mainly through the larger electron density. The height is unchanged if the trap density is. The depletion charge alone gives a field of 0.25 MV/cm in the SiO₂, far below its breakdown field of roughly 10 MV/cm.

### The model beside real stacks

The thickness and doping of the example are in the range of HfO₂/SiO₂ test capacitors on silicon. Its trap density is on the high side for a well-annealed stack, where values near $10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$ are a rough guide. Cross-sections differ by orders of magnitude between traps, so the peak frequency is less representative than the height. The strengths of the neglected effects are also rough choices. Among them, the uneven surface potential moves the result most: a spread of 40 mV lowers the peak factor from 0.402 to 0.273. For such a device the density from the uniform formula is an underestimate by about a third.

### Order of operations in code

1. Remove the series resistance if it matters, and then subtract an independently measured leakage conductance.
2. Remove $C_{ox}$ at each frequency and form $G_p/\omega$.
3. Find the maximum and the two half-height frequencies.
4. If their ratio is near 29, use the factor 2.485 and the estimate $\tau\approx1.98/\omega_p$. The ratio does not prove that the continuum is uniform: a sloping cross-section and an uneven surface potential can offset each other in the width and still shift the peak position. Slopes in energy also move the ratio: the two cases above give about 37 for the sloping density and 24 for the sloping cross-section, with heights within about 5 % of 0.402, and steeper cross-section slopes can bring a continuum down to about 17. A moderate departure from 29 therefore does not point to one cause. If the ratio is much larger and uneven surface potential is the likely cause, fit the curve averaged over surface potential. If it is near 14, a single level is the better model.
5. Repeat at half the signal amplitude. A change of the height by more than the noise shows that the signal was too large.

For small $x$, $\ln(1+x^2)$ should be evaluated with a function made for arguments near 1, since forming $1+x^2$ first loses digits. The numerical output lists most of the values used here.

## Computed values

```
Peak position omega*tau: 1.9803
Peak height over C_it: 0.4024
Inverse height, factor for D: 2.485
Lambert variable v: 0.20319
Time-domain loss at omega*tau=1.98: 0.4024
Single-level peak over own capacitance: 0.500
C_p/C_it at peak: 0.5571
Share of peak loss within 3 kT: 94.6 %
Half-height frequency ratio, uniform: 28.7
Input temperature: 300 K, kT/q: 25.85 mV
Input doping: 1.0e+17 cm^-3
Input band bending: 0.25 eV
Input trap density: 5.0e+11 cm^-2 eV^-1
Input cross-section: 1.0e-16 cm^2
Input equivalent oxide thickness: 1.2 nm
Conductivity mass: 0.258 m_e
Thermal speed: 2.30e+07 cm/s
Surface electron density: 6.31e+12 cm^-3
Capture time tau: 68.9 us
Peak angular frequency: 2.872e+04 rad/s
Peak frequency: 4.57 kHz
C_it: 0.0801 uF/cm2
C_ox: 2.878 uF/cm2
Depletion capacitance: 0.1924 uF/cm2
Terminal capacitance at peak: 0.2193 uF/cm2
Terminal conductance at peak: 7.902e-04 S/cm2
G_p/omega at peak: 0.03223 uF/cm2
Raw G_m/omega over G_p/omega: 0.853
Recovered trap density: 5.000e+11 cm^-2 eV^-1
Potential spread, input: 40 mV
  peak omega*tau 2.349, height 0.2730
  apparent/true density: 0.678
  half-height frequency ratio: 194.2
Density slope, input: factor e per 0.15 eV
  peak omega*tau 2.406, height 0.3934
Cross-section slope, input: factor e per 0.30 eV
  peak omega*tau 2.107, height 0.4226
Gate signal amplitude, input: 25 mV
  share reaching surface: 0.924
  loss over small-signal loss: 0.9330
Interlayer thickness, input: 0.8 nm
SiO2 traps 1e+18 cm^-3 eV^-1: +3.70 %
HfO2 traps 5e+19 cm^-3 eV^-1: +0.21 %
Decay constants SiO2, HfO2: 5.85, 2.81 nm^-1
Leakage 2e-05 S/cm2, error: +2.53 %
Series 5e-03 ohm cm2, error: +0.025 %
Surface hole/electron ratio: 2.5e-06
Surface electrons over N_c: 2.3e-07
Peak frequency, density-of-states mass: 4.10 kHz
Peak frequency at 400 K: 59.2 kHz
Field in SiO2 from depletion charge: 0.250 MV/cm
```
